# Subthreshold Reset Noise: From the kT/(2C) Plateau to kT/C: verification in Python

```python
# RESULT UNDER TEST: a capacitor charged by a subthreshold transistor, far from
# current balance, has voltage variance kT/(2C); at balance it has kT/C.
# Symbols: C node capacitance, phi = kT/q, s = variance/(kT/C),
# u = opposing current / forward current, M = C*k*T/q^2 (electrons squared).
# The electron-counting master equation is solved without linearising it.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.stats import poisson

q = const.e
k = const.k


def count_moments(out_rate, back_rate, times):
    """Mean and variance of electrons removed, starting from zero removed.
    Uniformization: Poisson-weighted powers of a positive transition matrix."""
    out = np.array(out_rate, dtype=float)
    back = np.array(back_rate, dtype=float)
    out[-1] = 0.0
    back[0] = 0.0
    clock = 1.001 * np.max(out + back)
    up = out / clock
    down = back / clock
    stay = 1.0 - up - down
    longest = clock * max(times)
    steps = int(longest + 9 * np.sqrt(longest) + 30)
    number = np.arange(len(out), dtype=float)
    square = number**2
    p = np.zeros(len(out))
    p[0] = 1.0
    first = np.empty(steps)
    second = np.empty(steps)
    has_return = np.any(down > 0)
    for j in range(steps):
        first[j] = number @ p
        second[j] = square @ p
        new = stay * p
        new[1:] += up[:-1] * p[:-1]
        if has_return:
            new[:-1] += down[1:] * p[1:]
        p = new
        if j % 50 == 0:
            p[p < 1e-60] = 0.0  # avoids slow subnormal arithmetic
    index = np.arange(steps)
    result = []
    for t in times:
        weight = poisson.pmf(index, clock * t)
        assert abs(weight.sum() - 1) < 1e-8
        mean = weight @ first
        result.append((mean, weight @ second - mean**2))
    return result


def crossover(u, u0, s0=0.0):
    """Derived normalised variance with a constant opposing current."""
    w, w0 = 1 - u, 1 - u0
    def G(x):
        return 1 / x**2 - 3 / x - np.log(x)
    return (w / u)**2 * (G(w) - G(w0) + s0 * (u0 / w0)**2)


# Rough typical inputs for a three-transistor silicon CMOS pixel
T = 300.0
C = 5e-15
reset_time = 1e-6
V_gate = V_drain = 3.3
V_start = 2.45
V_flat = -0.95
oxide = 7e-9
doping = 2e23
n_intrinsic = 1e16
mobility = 0.04
length = width = 0.5e-6
photo_current = 1e-12
barrier_coupling = 0.05
built_in = 0.7
band_density = 2.8e25

phi = k * T / q
M = C * phi / q
C_ox = 3.9 * const.epsilon_0 / oxide
body = np.sqrt(2 * q * 11.7 * const.epsilon_0 * doping) / C_ox
two_fermi = 2 * phi * np.log(doping / n_intrinsic)
gain = mobility * C_ox * width / length


def weak_potential(gate):
    root = -body / 2 + np.sqrt(body**2 / 4 + gate - V_flat)
    return root**2


def channel_charge(V, gate):
    """Inversion charge divided by oxide capacitance, from the surface equation
    with a sharp depletion edge. A gradual edge raises the current about 13%."""
    def excess(psi):
        return phi * np.exp((psi - two_fermi - V) / phi)
    def balance(psi):
        return gate - V_flat - psi - body * np.sqrt(psi + excess(psi))
    psi = brentq(balance, 0.1, gate - V_flat, xtol=1e-13)
    e = excess(psi)
    return body * e / (np.sqrt(psi + e) + np.sqrt(psi))


def full_current(V, gate=V_gate):
    area = quad(lambda x: channel_charge(x, gate), V, V + 25 * phi,
                epsabs=0, epsrel=1e-9, limit=100)[0]
    return gain * area


psi_s = weak_potential(V_gate)
slope_n = 1 + body / (2 * np.sqrt(psi_s))


def weak_current(V):
    return gain * (slope_n - 1) * phi**2 * np.exp((psi_s - two_fermi - V) / phi)


I_start = weak_current(V_start)
tau0 = C * phi / I_start
rise = phi * np.log1p(reset_time / tau0)
V_end = V_start + rise
I_end = weak_current(V_end)
s_soft = 0.5 * (1 - np.exp(-2 * rise / phi))

# Transistor law, source and gate slopes, and shot noise from channel charge
h = 1e-3
source_slope = -phi * np.log(full_current(V_end + h) / full_current(V_end - h)) / (2 * h)
gate_slope = phi * np.log(full_current(V_end, V_gate + h)
                         / full_current(V_end, V_gate - h)) / (2 * h)
assert abs(source_slope - 1) < 0.003
assert abs(gate_slope * slope_n - 1) < 0.015
assert abs(full_current(V_end) / I_end - 1) < 0.01
start_error = I_start / full_current(V_start) - 1
assert abs(start_error) < 0.10
charge_area = full_current(V_end) / gain
charge_square = quad(lambda x: channel_charge(x, V_gate)**2, V_end,
                     V_end + 25 * phi, epsabs=0, epsrel=1e-9)[0]
shot_ratio = 2 * phi * charge_square / charge_area**2
assert abs(shot_ratio - 1) < 0.005

# Soft reset of the example, electron by electron
states = np.arange(int(M * rise / phi + 12 * np.sqrt(M)))
mean_count, var_count = count_moments(I_start / q * np.exp(-states / M),
                                      np.zeros(len(states)), [reset_time])[0]
assert abs(mean_count - C * rise / q) < 1.5
assert abs(var_count / M - s_soft) < 0.004

# Crossover from the half-variance plateau towards balance
M_test = 400.0
u_start = np.exp(-5)
states = np.arange(int(5 * M_test + 10 * np.sqrt(M_test)))
u_values = np.array([0.1, 0.5, 0.9])
times = np.log((1 - u_start) / (1 - u_values))
counted = count_moments(M_test / u_start * np.exp(-states / M_test),
                        np.full(len(states), M_test), times)
s_counted = np.array([pair[1] / M_test for pair in counted])
s_formula = crossover(u_values, u_start)
assert np.max(np.abs(s_counted - s_formula)) < 0.01
assert abs(crossover(0.01, 1e-8) - (0.5 + 0.01 / 3)) < 1e-4
assert abs(crossover(1 - 1e-6, 1e-8) - 1) < 1e-4

# Hard-reset equilibrium from detailed balance of the two electron streams
offset = np.arange(-int(9 * np.sqrt(M)), int(9 * np.sqrt(M)) + 1)
log_weight = np.concatenate(([0.0], np.cumsum(-offset[:-1] / M)))
weight = np.exp(log_weight - log_weight.max())
weight /= weight.sum()
hard_count = weight @ offset**2 - (weight @ offset)**2
assert abs(hard_count / M - 1) < 1e-5

# A source-dependent barrier changes the current slope from 1/phi to m/phi
m_test = 0.9
M_slope = 200.0
states = np.arange(1200)
duration = np.expm1(5 * m_test) * M_slope / m_test
slope_var = count_moments(np.exp(-m_test * states / M_slope),
                          np.zeros(len(states)), [duration])[0][1] / M_slope
assert abs(slope_var - (1 - np.exp(-10 * m_test)) / (2 * m_test)) < 0.01

# A changing gate multiplies current in time but leaves the voltage clock intact
def gated(t, state):
    speed = np.exp(-t / 20 - state[0])
    return [speed, speed * (1 - 2 * state[1])]
ramp = solve_ivp(gated, (0, 70), [0, 3], rtol=1e-9, atol=1e-11).y[:, -1]
assert abs(ramp[1] - (0.5 + 2.5 * np.exp(-2 * ramp[0]))) < 1e-6

# Image lag: response of final mean voltage to a changed starting voltage
def final_voltage(V):
    return V + phi * np.log1p(reset_time * weak_current(V) / (C * phi))
lag = (final_voltage(V_start + 1e-5) - final_voltage(V_start - 1e-5)) / 2e-5
assert abs(lag / (I_end / I_start) - 1) < 1e-5

# Photocurrent and drain return flow
u_light_start = photo_current / I_start
w_light = (1 - u_light_start) * np.exp(-reset_time * photo_current / (C * phi))
u_light = 1 - w_light
s_light = crossover(u_light, u_light_start)
u_drain = np.exp((V_end - V_drain) / phi)

# Junction capacitance varies as (V + built_in)^(-1/2) in this upper estimate
cap_average = quad(lambda y: 2 * np.exp(-2 * y)
                   * np.sqrt((V_end + built_in) / (V_end + built_in - phi * y)),
                   0, 25)[0]
cap_shift = cap_average - 1
assert abs(cap_shift / (phi / (4 * (V_end + built_in))) - 1) < 0.03

# Long-channel history from strong inversion; z is normalised source charge
V_deep = 1.2
def source_charge(V):
    drive = (psi_s - two_fermi - V) / phi + np.log((slope_n - 1) / (2 * slope_n))
    return np.exp(brentq(lambda a: 2 * np.exp(a) + a - drive, -40, 10))
z_deep, z_start, z_end = [source_charge(V) for V in (V_deep, V_start, V_end)]
def history(log_z, s):
    z = np.exp(log_z)
    thermal = (2 * z / 3 + 0.5) / (z + 1)
    return 2 * (2 * z + 1) / (z + 1) * (s - thermal)
track = solve_ivp(history, (np.log(z_deep), np.log(z_end)), [0.0],
                  t_eval=[np.log(z_start), np.log(z_end)], rtol=1e-9, atol=1e-11)
s_entry, s_history = track.y[0]
assert abs(s_history - 0.5) < 0.002

# Sizes of other neglected effects
transit = length**2 / (2 * mobility * phi)
channel_electrons = I_end * transit / q
surface_density = doping * np.exp((psi_s - two_fermi - V_start) / phi)
oxide_field = (V_gate - V_flat - psi_s) / oxide
soft_electrons = np.sqrt(s_soft * M)
soft_330 = np.sqrt(C * k * 330 / 2) / q
assert transit < 0.1 * tau0 and surface_density < 0.1 * band_density

def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())

show("Temperature", T, "K")
show("Node capacitance", C * 1e15, "fF")
show("Reset time", reset_time * 1e6, "us")
show("Gate and drain voltage", V_gate, "V")
show("Flat-band voltage", V_flat, "V")
show("Oxide thickness", oxide * 1e9, "nm")
show("Body doping", doping * 1e-6, "cm^-3")
show("Intrinsic density, rough", n_intrinsic * 1e-6, "cm^-3")
show("Electron mobility", mobility * 1e4, "cm2/Vs")
show("Channel length and width", length * 1e9, "nm")
show("Thermal voltage kT/q", phi * 1e3, "mV")
show("Weak-inversion surface potential", psi_s, "V")
show("Gate slope factor n", slope_n)
show("Source slope times kT/q, sharp-edge model", source_slope, digits=5)
show("Gate slope times kT/q, sharp-edge model", gate_slope)
show("Channel thermal noise / 2qI", shot_ratio, digits=5)
show("Starting node voltage", V_start, "V")
show("Starting current", I_start * 1e9, "nA")
show("Starting time constant tau0", tau0 * 1e9, "ns")
show("Voltage rise", rise * 1e3, "mV")
show("Voltage rise / (kT/q)", rise / phi)
show("Final node voltage", V_end, "V")
show("Final current", I_end * 1e9, "nA")
show("C k T / q^2", M, "electrons^2")
show("Soft variance / (kT/C), formula", s_soft, digits=5)
show("Soft variance / (kT/C), counted", var_count / M, digits=5)
show("Mean electrons removed, formula", C * rise / q, digits=6)
show("Mean electrons removed, counted", mean_count, digits=6)
show("Hard variance / (kT/C), counted", hard_count / M, digits=5)
show("Hard-reset noise", np.sqrt(k * T / C) * 1e3, "mV rms")
show("Hard-reset noise", np.sqrt(M), "electrons rms")
show("Soft-reset noise", np.sqrt(s_soft * k * T / C) * 1e3, "mV rms")
show("Soft-reset noise", soft_electrons, "electrons rms")
show("Image-lag factor", lag * 100, "%")
for u, counted_s, formula_s in zip(u_values, s_counted, s_formula):
    print(f"Crossover u={u:.1f}: counted {counted_s:.4f}, formula {formula_s:.4f}")
show("Photocurrent, bright case", photo_current * 1e12, "pA")
show("Final current ratio u, bright case", u_light)
show("Variance / (kT/C), bright case", s_light)
show("Drain return / forward current", u_drain)
show("Source barrier coupling, rough", barrier_coupling)
show("Plateau with barrier coupling", 0.5 / (1 - barrier_coupling))
show("Counted variance at slope m=0.9", slope_var)
show("Charge variance shift, junction C", cap_shift * 100, "%")
show("Exponential current excess over sharp-edge model at start", start_error * 100, "%")
show("Strong-inversion starting voltage", V_deep, "V")
show("Its s on entering weak inversion", s_entry)
show("Its final s", s_history, digits=5)
show("Channel transit time", transit * 1e9, "ns")
show("Electrons in channel at end", channel_electrons)
show("Surface density / band density", surface_density / band_density)
show("Oxide field, weak inversion", oxide_field * 1e-8, "MV/cm")
show("Ideal soft noise at 330 K", soft_330, "electrons rms")
print("ALL CHECKS PASSED")
```

It prints:

```
Temperature: 300 K
Node capacitance: 5 fF
Reset time: 1 us
Gate and drain voltage: 3.3 V
Flat-band voltage: -0.95 V
Oxide thickness: 7 nm
Body doping: 2e+17 cm^-3
Intrinsic density, rough: 1e+10 cm^-3
Electron mobility: 400 cm2/Vs
Channel length and width: 500 nm
Thermal voltage kT/q: 25.85 mV
Weak-inversion surface potential: 3.301 V
Gate slope factor n: 1.144
Source slope times kT/q, sharp-edge model: 0.99957
Gate slope times kT/q, sharp-edge model: 0.8705
Channel thermal noise / 2qI: 0.99972
Starting node voltage: 2.45 V
Starting current: 9.377 nA
Starting time constant tau0: 13.78 ns
Voltage rise: 111.1 mV
Voltage rise / (kT/q): 4.298
Final node voltage: 2.561 V
Final current: 0.1275 nA
C k T / q^2: 806.8 electrons^2
Soft variance / (kT/C), formula: 0.49991
Soft variance / (kT/C), counted: 0.49996
Mean electrons removed, formula: 3467.42
Mean electrons removed, counted: 3467.67
Hard variance / (kT/C), counted: 1
Hard-reset noise: 0.9102 mV rms
Hard-reset noise: 28.4 electrons rms
Soft-reset noise: 0.6435 mV rms
Soft-reset noise: 20.08 electrons rms
Image-lag factor: 1.36 %
Crossover u=0.1: counted 0.5324, formula 0.5323
Crossover u=0.5: counted 0.6931, formula 0.6931
Crossover u=0.9: counted 0.9172, formula 0.9173
Photocurrent, bright case: 1 pA
Final current ratio u, bright case: 0.007812
Variance / (kT/C), bright case: 0.5025
Drain return / forward current: 3.865e-13
Source barrier coupling, rough: 0.05
Plateau with barrier coupling: 0.5263
Counted variance at slope m=0.9: 0.5557
Charge variance shift, junction C: 0.1994 %
Exponential current excess over sharp-edge model at start: 3.052 %
Strong-inversion starting voltage: 1.2 V
Its s on entering weak inversion: 0.5084
Its final s: 0.50014
Channel transit time: 0.1209 ns
Electrons in channel at end: 0.0962
Surface density / band density: 0.003533
Oxide field, weak inversion: 1.356 MV/cm
Ideal soft noise at 330 K: 21.06 electrons rms
ALL CHECKS PASSED
```
